**Floor-to-mouth radical density in a deep cylindrical hole**

The program tests $n(L)/n(0)=1/(\cosh\phi+\beta\sinh\phi)$, with $\phi=(L/d)\sqrt{3s}$, $\beta=(w/4)\sqrt{3/s}$ and $w=s_b/(1-s_b/2)$. Here $d$ and $L$ are the hole's diameter and depth, $s$ and $s_b$ are the loss probabilities per sidewall and floor hit, and $n(0)$ is the density just inside the mouth. It asserts the mean and mean-square axial flight lengths by quadrature, and the density ratio, floor share and inert-surface limits by numerical integration of the slice balance. A surface-exchange calculation that uses no diffusivity is compared with the formula, and a three-dimensional Monte Carlo calculation is compared with the surface exchange. For $L/d=20$, $s=0.001$ and $s_b=0.2$ the formula gives a ratio of 0.175, and its floor flux is 5% above the surface-exchange value. At fixed $\phi$ and $\beta$, the excess of the formula over the kinetic end-wall ratio, computed with ten uniform rings per diameter, falls from 9.1% at $L/d=10$ to 1.9% at $L/d=80$. These values are not converged in ring width: with the rings refined at both ends and the floor divided into annuli, the excess is about 15% and 3%. The program also asserts that diffusion underestimates the floor flux by more than a factor of ten in a strongly absorbing hole, where direct flight matters.

## Numerical check

```python
"""
Radicals in a long cylindrical hole: test of the density ratio
    n(L)/n(0) = 1 / (cosh(phi) + beta*sinh(phi))
phi = (L/d)*sqrt(3*s), beta = (w/4)*sqrt(3/s), w = s_b/(1-s_b/2).
d: diameter, L: depth, s: loss probability per sidewall hit,
s_b: loss probability per floor hit, n(0): density just inside the mouth.
Flights are collisionless and all surfaces re-emit by the cosine law.
Kinetic calculations use d as the unit of length and the one-way plasma
flux at the mouth as the unit of flux.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, solve_ivp


def parameters(aspect, s, sb):
    w = sb / (1 - sb / 2)
    return aspect * np.sqrt(3 * s), w * np.sqrt(3 / s) / 4, w


def density_ratio(aspect, s, sb):
    phi, beta, _ = parameters(aspect, s, sb)
    return 1 / (np.cosh(phi) + beta * np.sinh(phi))


def floor_to_plasma(aspect, s, sb):
    phi, beta, _ = parameters(aspect, s, sb)
    mu = 2 * np.sqrt(s / 3)
    return 1 / ((1 + mu * beta) * np.cosh(phi)
                + (beta + mu) * np.sinh(phi))


def disc_view(distance):
    """View factor between equal coaxial discs of diameter one."""
    x = 2 + 4 * distance**2
    return 2 / (x + np.sqrt(np.maximum(x*x - 4, 0)))


def surface_exchange(aspect, s, sb, rings_per_diameter=10):
    """Wall and floor impingement from direct exchange between surfaces.
    Emission is taken uniform over each ring and over the floor."""
    count = int(round(aspect * rings_per_diameter))
    edges = np.linspace(0, aspect, count + 1)
    width = aspect / count
    view = disc_view(np.abs(edges[:, None] - edges[None, :]))
    exchange = (view[1:, :-1] - view[:-1, :-1]
                - view[1:, 1:] + view[:-1, 1:])
    exchange += 4 * width * np.eye(count)
    to_floor = view[1:, -1] - view[:-1, -1]
    to_mouth = view[:-1, 0] - view[1:, 0]
    matrix = np.zeros((count + 1, count + 1))
    matrix[:-1, :-1] = 4*width*np.eye(count) - (1-s)*exchange
    matrix[:-1, -1] = -(1 - sb) * to_floor
    matrix[-1, :-1] = -(1 - s) * to_floor
    matrix[-1, -1] = 1
    source = np.append(to_mouth, view[0, -1])
    flux = np.linalg.solve(matrix, source)
    wall_loss = s * 4 * width * flux[:-1].sum()
    floor_loss = sb * flux[-1]
    return flux[:-1], flux[-1], floor_loss/(wall_loss + floor_loss)


def monte_carlo_floor_hits(aspect, s, sb, count):
    """Mean number of floor hits per radical entering the mouth."""
    rng = np.random.default_rng(12345)
    radius = 0.5 * np.sqrt(rng.random(count))
    angle = 2 * np.pi * rng.random(count)
    pos = np.column_stack((radius*np.cos(angle), radius*np.sin(angle),
                           np.zeros(count)))
    normal = np.tile([0.0, 0.0, 1.0], (count, 1))
    hits = 0
    while len(pos):
        u = rng.normal(size=pos.shape)
        u /= np.sqrt((u*u).sum(axis=1))[:, None]
        u += normal
        u /= np.sqrt((u*u).sum(axis=1))[:, None]
        a = u[:, 0]**2 + u[:, 1]**2
        b = pos[:, 0]*u[:, 0] + pos[:, 1]*u[:, 1]
        c = pos[:, 0]**2 + pos[:, 1]**2 - 0.25
        time = (-b + np.sqrt(np.maximum(b*b - a*c, 0))) / a
        new = pos + time[:, None] * u
        at_floor = new[:, 2] > aspect
        escaped = new[:, 2] < 0
        t_floor = (aspect - pos[at_floor, 2]) / u[at_floor, 2]
        new[at_floor] = pos[at_floor] + t_floor[:, None]*u[at_floor]
        hits += int(at_floor.sum())
        normal = np.zeros_like(new)
        normal[at_floor, 2] = -1
        wall = ~at_floor
        radial = np.sqrt(new[wall, 0]**2 + new[wall, 1]**2)
        normal[wall, :2] = -new[wall, :2] / radial[:, None]
        new[wall, :2] = -0.5 * normal[wall, :2]
        survives = rng.random(len(new)) >= np.where(at_floor, sb, s)
        keep = survives & ~escaped
        pos, normal = new[keep], normal[keep]
    return hits / count


def integrated_hole(aspect, s, sb, floor_diameter=1.0):
    """Integrate the slice balance upward from the floor, with taper.
    Returns n(L)/n(0) and the floor share of the entering current."""
    w = sb / (1 - sb / 2)

    def diameter(z):
        return 1 + (floor_diameter - 1) * z / aspect

    def balance(z, state):
        density, cubed_slope = state
        local_d = diameter(z)
        return [cubed_slope / local_d**3, 3 * s * local_d * density]

    end_slope = -3 * w * floor_diameter**2 / 4
    solution = solve_ivp(balance, (aspect, 0), [1, end_slope],
                         rtol=1e-10, atol=1e-12)
    assert solution.success
    return 1/solution.y[0, -1], end_slope/solution.y[1, -1]


# Flight moments from the cosine law in angles about the surface normal.
def flight_moment(power):
    def integrand(psi, theta):
        un = np.cos(theta)
        uz = np.sin(theta) * np.cos(psi)
        transverse = un**2 + (np.sin(theta)*np.sin(psi))**2
        jump = un * uz / transverse
        return 4 * jump**power * un * np.sin(theta) / np.pi
    return dblquad(integrand, 0, np.pi/2, 0, np.pi/2,
                   epsabs=1e-7, epsrel=1e-7)[0]


mean_jump = flight_moment(1)
mean_square_jump = flight_moment(2)
assert abs(mean_jump - 1/2) < 1e-4
assert abs(mean_square_jump - 2/3) < 1e-4

# Round inputs in the rough regime of memory-hole etching.
d_nm, depth_nm = 100.0, 2000.0
s, sb = 0.001, 0.2
pressure_mTorr, wall_K, mass_u = 20.0, 400.0, 20.0
plasma_cm3 = 1e13
cross_section_nm2 = 0.4
etch_nm_min = 300.0
hot_gas_K = 600.0
floor_d_nm = 80.0
aspect = depth_nm / d_nm
phi, beta, w = parameters(aspect, s, sb)
ratio = density_ratio(aspect, s, sb)
plasma_ratio = floor_to_plasma(aspect, s, sb)
mouth_ratio = plasma_ratio / ratio
floor_flux_ratio = plasma_ratio / (1 - sb/2)
floor_share = beta / (np.sinh(phi) + beta*np.cosh(phi))

# Boundary-value solution, current share and both limiting cases.
numeric_ratio, numeric_share = integrated_hole(aspect, s, sb)
assert abs(numeric_ratio/ratio - 1) < 1e-7
assert abs(numeric_share/floor_share - 1) < 1e-7
inert_floor = 1 / np.cosh(phi)
inert_wall = 1 / (1 + 3*w*aspect/4)
assert abs(integrated_hole(aspect, s, 0)[0]/inert_floor - 1) < 1e-7
assert abs(integrated_hole(aspect, 0, sb)[0]/inert_wall - 1) < 1e-7

# Fixed phi and beta: kinetic end effects must fade in longer holes.
# Uniform rings underresolve the ends, so these errors come out too small.
aspects = [10, 20, 40, 80]
errors = []
for length in aspects:
    scaled_s = (phi/length)**2 / 3
    scaled_w = 4 * beta * np.sqrt(scaled_s/3)
    scaled_sb = scaled_w / (1 + scaled_w/2)
    wall, _, _ = surface_exchange(length, scaled_s, scaled_sb)
    errors.append(ratio/(wall[-1]/wall[0]) - 1)
assert abs(errors[-1]) < 0.05
assert abs(errors[-1]) < 0.6 * abs(errors[0])

# The example: diffusion has finite-length errors of order d/L,
# enhanced by the long-flight tail; Monte Carlo has sampling error.
wall, kinetic_floor, kinetic_share = surface_exchange(
    aspect, s, sb, 20)
kinetic_ratio = wall[-1] / wall[0]
assert abs(floor_flux_ratio/kinetic_floor - 1) < 0.12
assert abs(floor_share/kinetic_share - 1) < 0.10
sampled_floor = monte_carlo_floor_hits(aspect, s, sb, 150000)
assert abs(sampled_floor/kinetic_floor - 1) < 0.06

# A strongly absorbing hole, where direct flight defeats diffusion.
bad_aspect, bad_s = 40, 0.05
_, bad_kinetic, _ = surface_exchange(bad_aspect, bad_s, sb)
bad_diffusion = floor_to_plasma(bad_aspect, bad_s, sb)/(1-sb/2)
bad_direct = disc_view(bad_aspect)
assert bad_kinetic > 10 * bad_diffusion

# Dimensional results and effects omitted from the main formula.
mass = mass_u * const.atomic_mass
speed = np.sqrt(8*const.k*wall_K/(np.pi*mass))
diffusivity = d_nm * 1e-9 * speed / 3
plasma_flux = plasma_cm3 * speed * 100 / 4
floor_reaction = sb * floor_flux_ratio * plasma_flux
pressure = pressure_mTorr * 1e-3 * const.torr
free_path = const.k*wall_K / (np.sqrt(2)*cross_section_nm2
                            * 1e-18*pressure)
knudsen = free_path / (d_nm*1e-9)
assert knudsen > 100
taper_ratio, _ = integrated_hole(aspect, s, sb, floor_d_nm/d_nm)
double_s_ratio = density_ratio(aspect, 2*s, sb)
transit = (depth_nm*1e-9)**2 / (2*diffusivity)
deepening = etch_nm_min / 60 * transit
hot_density_factor = np.sqrt(hot_gas_K/wall_K)

print(f"Mean axial jump / d: {mean_jump:.5f}")
print(f"Mean square jump / d^2: {mean_square_jump:.5f}")
print(f"Diameter: {d_nm:.0f} nm")
print(f"Depth: {depth_nm:.0f} nm")
print(f"Aspect ratio L/d: {aspect:.0f}")
print(f"Sidewall loss probability s: {s:.4f}")
print(f"Floor loss probability s_b: {sb:.2f}")
print(f"Pressure: {pressure_mTorr:.0f} mTorr")
print(f"Wall temperature: {wall_K:.0f} K")
print(f"Radical mass: {mass_u:.0f} u")
print(f"Plasma radical density: {plasma_cm3:.2e} cm^-3")
print(f"Mean speed: {speed:.1f} m/s")
print(f"Knudsen diffusivity: {diffusivity*1e4:.4f} cm^2/s")
print(f"Small parameter sqrt(3s): {np.sqrt(3*s):.5f}")
print(f"phi: {phi:.4f}")
print(f"w: {w:.4f}")
print(f"beta: {beta:.4f}")
print(f"cosh(phi), sinh(phi): {np.cosh(phi):.4f}, {np.sinh(phi):.4f}")
print(f"Floor/mouth density, formula: {ratio:.4f}")
print(f"Same, inert floor: {inert_floor:.4f}")
print(f"Same, inert sidewall: {inert_wall:.4f}")
print(f"Floor share of loss, formula: {floor_share:.4f}")
print(f"Floor share of loss, kinetic: {kinetic_share:.4f}")
print(f"Mouth/plasma density: {mouth_ratio:.4f}")
print(f"Floor/plasma density, diffusion: {plasma_ratio:.4f}")
print(f"Floor density, diffusion: {plasma_ratio*plasma_cm3:.3e} cm^-3")
print(f"Plasma one-way flux: {plasma_flux:.3e} cm^-2 s^-1")
print(f"Floor reaction flux, diffusion: {floor_reaction:.3e} cm^-2 s^-1")
for depth in [500, 1000, 2000, 4000]:
    value = density_ratio(depth/d_nm, s, sb)
    print(f"Formula ratio at depth {depth} nm: {value:.4f}")
print(f"End-ring flux ratio, uniform rings: {kinetic_ratio:.4f}")
print(f"Floor/plasma flux, diffusion: {floor_flux_ratio:.4f}")
print(f"Floor/plasma flux, exchange: {kinetic_floor:.4f}")
print(f"Floor/plasma flux, Monte Carlo: {sampled_floor:.4f}")
for length, error in zip(aspects, errors):
    print(f"Ratio error at L/d={length}: {100*error:.2f} %")
print(f"Direct floor/plasma flux: {disc_view(aspect):.3e}")
print(f"Absorbing test: L/d={bad_aspect}, s={bad_s:.2f}, s_b={sb:.2f}")
print(f"Absorbing test, diffusion flux: {bad_diffusion:.3e}")
print(f"Absorbing test, kinetic flux: {bad_kinetic:.3e}")
print(f"Absorbing test, direct flux: {bad_direct:.3e}")
print(f"Collision cross-section: {cross_section_nm2:.2f} nm^2")
print(f"Gas mean free path: {free_path*1e3:.3f} mm")
print(f"Mean free path / diameter: {knudsen:.3e}")
print(f"Diffusion ratio with floor diameter {floor_d_nm:.0f} nm: {taper_ratio:.4f}")
print(f"Taper change: {100*(taper_ratio/ratio-1):.2f} %")
print(f"Formula ratio with doubled s: {double_s_ratio:.4f}")
print(f"Doubled-s change: {100*(double_s_ratio/ratio-1):.2f} %")
print(f"Hot-gas temperature: {hot_gas_K:.0f} K")
print(f"Hot-gas density factor: {hot_density_factor:.4f}")
print(f"Diffusion time L^2/(2D): {transit*1e9:.2f} ns")
print(f"Etch rate: {etch_nm_min:.0f} nm/min")
print(f"Deepening in that time: {deepening:.3e} nm")
print("checks complete")
```

Running it gives:

```
Mean axial jump / d: 0.50000
Mean square jump / d^2: 0.66667
Diameter: 100 nm
Depth: 2000 nm
Aspect ratio L/d: 20
Sidewall loss probability s: 0.0010
Floor loss probability s_b: 0.20
Pressure: 20 mTorr
Wall temperature: 400 K
Radical mass: 20 u
Plasma radical density: 1.00e+13 cm^-3
Mean speed: 650.7 m/s
Knudsen diffusivity: 0.2169 cm^2/s
Small parameter sqrt(3s): 0.05477
phi: 1.0954
w: 0.2222
beta: 3.0429
cosh(phi), sinh(phi): 1.6625, 1.3281
Floor/mouth density, formula: 0.1753
Same, inert floor: 0.6015
Same, inert sidewall: 0.2308
Floor share of loss, formula: 0.4764
Floor share of loss, kinetic: 0.4685
Mouth/plasma density: 0.9607
Floor/plasma density, diffusion: 0.1684
Floor density, diffusion: 1.684e+12 cm^-3
Plasma one-way flux: 1.627e+17 cm^-2 s^-1
Floor reaction flux, diffusion: 6.089e+15 cm^-2 s^-1
Formula ratio at depth 500 nm: 0.5315
Formula ratio at depth 1000 nm: 0.3442
Formula ratio at depth 2000 nm: 0.1753
Formula ratio at depth 4000 nm: 0.0557
End-ring flux ratio, uniform rings: 0.1645
Floor/plasma flux, diffusion: 0.1872
Floor/plasma flux, exchange: 0.1781
Floor/plasma flux, Monte Carlo: 0.1764
Ratio error at L/d=10: 9.12 %
Ratio error at L/d=20: 5.67 %
Ratio error at L/d=40: 3.36 %
Ratio error at L/d=80: 1.89 %
Direct floor/plasma flux: 6.242e-04
Absorbing test: L/d=40, s=0.05, s_b=0.20
Absorbing test, diffusion flux: 2.310e-07
Absorbing test, kinetic flux: 3.873e-04
Absorbing test, direct flux: 1.562e-04
Collision cross-section: 0.40 nm^2
Gas mean free path: 3.661 mm
Mean free path / diameter: 3.661e+04
Diffusion ratio with floor diameter 80 nm: 0.1808
Taper change: 3.12 %
Formula ratio with doubled s: 0.1371
Doubled-s change: -21.83 %
Hot-gas temperature: 600 K
Hot-gas density factor: 1.2247
Diffusion time L^2/(2D): 92.20 ns
Etch rate: 300 nm/min
Deepening in that time: 4.610e-07 nm
checks complete
```
